Dear Ingrid,

A far-infrared photon can lift an exciton from its 1s state to an np state and leave the electron and the hole bound to each other. The area under that absorption spectrum counts the electron-hole pairs. The nine problems below derive the line positions, the line strengths and the area, and then apply them to a germanium model.

Conventions. Units are SI and e > 0. The electron (mass m_e, charge −e) and the hole (mass m_h, charge +e) sit in isotropic parabolic bands and attract each other through a static dielectric constant ε. Exchange, spin and interactions between excitons are left out. I write r = r_e − r_h, M = m_e + m_h and 1/μ = 1/m_e + 1/m_h. The exciton radius is a = 4πε₀εħ²/(μe²) and the exciton Rydberg is R = ħ²/(2μa²). Photon energies are quoted as x = ħω/R. The field is uniform over the exciton, points along z and equals F cos ωt. Frequency integrals run over ω from 0 to ∞.

PROBLEM 1. Why the motion of the exciton drops out

Show that a far-infrared transition between two internal states has the same energy for every centre-of-mass wavevector K.

Solution. Let P be the total momentum and p the momentum conjugate to r. Then

p_e = (m_e/M) P + p,  p_h = (m_h/M) P − p.

Insert these into the kinetic energy. The cross terms are +P·p/M from the electron and −P·p/M from the hole, so they cancel:

p_e²/(2m_e) + p_h²/(2m_h) = P²/(2M) + p²/(2μ).

The attraction depends on r alone, so the energy is a sum of two parts,

E = ħ²K²/(2M) + E_int.

The pair has the dipole moment −e r, and its energy in the field is +eFz cos ωt. This term contains r but not the centre of mass. It commutes with P, so K is the same before and after the absorption. The term ħ²K²/(2M) has the same M for every internal state, because the bands are parabolic, and it cancels in the difference:

ħω = E_int(final) − E_int(initial).

A gas of excitons with any distribution of K therefore absorbs at the same photon energies as excitons at rest.

PROBLEM 2. Line positions

Find the photon energies of the transitions that start from 1s.

Solution. Measure lengths in a and energies in R. The internal Hamiltonian becomes −∇² − 2/r, which is the hydrogen problem in its own units. Its bound levels are −1/n². For a p state, write the radial function as u/r. Then

−u″ + (2/r²) u − (2/r) u = −u/n².

For n = 3, for instance, u = r²(1 − r/6) e^(−r/3) solves this equation.

The perturbation is proportional to z = r cos θ. Acting on the spherical 1s state, it produces a function with l = 1 and m = 0, so the final states are np states with m = 0, or p waves of the continuum. The lines lie at

ħωₙ = R xₙ,  xₙ = 1 − 1/n²,  n = 2, 3, 4, …

The first two sit at 3/4 and 8/9 of R. The series converges to x = 1, where the ionisation continuum begins.

PROBLEM 3. Line strengths

The oscillator strength of a transition from state i to state f is defined as (2μ/ħ²)(E_f − E_i)|⟨f|z|i⟩|². Find it for 1s → np in closed form.

Solution. With lengths in a and energies in R the definition reads fₙ = xₙ|zₙ|². The angular integral contributes 1/3 to |zₙ|², which leaves a radial integral. The normalised hydrogen functions are

R₁ₛ = 2e^(−r),
Rₙₚ = A r e^(−r/n) M(2−n, 4, 2r/n),  A² = (4/9)(n² − 1)/n⁵,

where M(·,·,·) is Kummer's confluent hypergeometric function. The quantity needed is 2AJ with

J = ∫₀^∞ r⁴ e^(−sr) M(2−n, 4, qr) dr,  s = 1 + 1/n,  q = 2/n.

Start with one power of r less. Integrating the Kummer series term by term gives a binomial series, which sums to

∫₀^∞ r³ e^(−sr) M(2−n, 4, qr) dr = 6 s^(−n−2) (s−q)^(n−2).

The derivative −d/ds supplies the missing power of r:

J = 6 s^(−n−2) (s−q)^(n−2) [(n+2)/s − (n−2)/(s−q)].

With s = (n+1)/n and s − q = (n−1)/n the bracket equals 2n²/(n²−1), so

J = 12 n⁶ (n−1)^(n−3) / (n+1)^(n+3).

Now fₙ = xₙ(2AJ)²/3 becomes

fₙ = (2⁸/3) n⁵ (n−1)^(2n−4) / (n+1)^(2n+4).

For the first lines this gives

2p: f₂ = 2¹³/3⁹ = 0.416
3p: f₃ = 3⁴/2¹⁰ = 0.0791
4p: f₄ = 0.0290

An equivalent form will serve in the next problem:

fₙ = (2⁸/3) n⁻³ xₙ⁻⁴ [(n−1)/(n+1)]^(2n).

Summed over all n from 2 upwards, the bound lines carry 0.565.

PROBLEM 4. The continuum

Above x = 1 the strength is spread out with a density g(x), so that g dx is the oscillator strength between x and x + dx. Find g and its integral.

Solution. Let the final state have energy k² in units of R, so that x = 1 + k². The regular p wave follows from the bound one by the replacement n → i/k. Up to a factor B it is

B r e^(ikr) M(2 − i/k, 4, −2ikr).

The factor B follows from the normalisation. The Coulomb function for l = 1 that tends to a sine of unit amplitude at large r is C (kr)² e^(ikr) M(2 − i/k, 4, −2ikr), with

C² = (1/9)(1 + 1/k²)(2π/k) / (1 − e^(−2π/k)).

States normalised to a delta function in the energy k² have the squared amplitude 1/(πk). Hence

B² = C²k⁴/(πk) = (2/9)(1 + k²) / (1 − e^(−2π/k)).

The radial integral J keeps its form, because both sides of the formula for the integral over r³ are analytic for Re s > 0. Here s = 1 − ik and s − q = 1 + ik. The two complex powers combine to a real number,

(1−ik)^(−2−i/k) (1+ik)^(−2+i/k) = (1+k²)⁻² exp(−2 arctan(k)/k),

and the bracket 2n²/(n²−1) becomes 2/(1+k²). So

J = 12 (1+k²)⁻³ exp(−2 arctan(k)/k).

Then g = x(2BJ)²/3 yields

g(x) = (2⁷/3) x⁻⁴ exp(−4 arctan(k)/k) / (1 − e^(−2π/k)),  k = √(x−1).

At the edge k → 0 and g → (2⁷/3) e⁻⁴ = 0.781. Compare this with the crowded lines just below the edge. Neighbouring lines are spaced by about 2/n³ in x, so their strength per unit x is n³fₙ/2. Since [(n−1)/(n+1)]^(2n) → e⁻⁴ for large n, this tends to the same value. A spectrum that does not resolve the high lines therefore crosses the ionisation edge without a step.

The integral of g from x = 1 to ∞ is 0.435. That is the continuum share.

PROBLEM 5. The strengths add up to one

Prove that the sum of all oscillator strengths from a given internal state equals 1, and compare it with the two shares found above.

Solution. Take H = p²/(2μ) + V(r). The potential commutes with z, so

[H, z] = −iħp_z/μ  and  [z, [H, z]] = ħ²/μ.

Written out, the double commutator is 2zHz − z²H − Hz². Take its expectation value in an eigenstate i and insert a complete set of states f between z and H:

2 Σ_f (E_f − E_i)|⟨f|z|i⟩|² = ħ²/μ.

Multiplication by μ/ħ² turns the left side into the sum of the oscillator strengths, so

Σ_f f(i → f) = 1,

where the sum includes an integral over the continuum. This is the Thomas-Reiche-Kuhn sum rule for one particle of mass μ. The budget for the 1s exciton is

2p line: 0.416
3p line: 0.0791
all higher lines together: 0.0697
continuum: 0.435

The series of Problem 3 and the integral of Problem 4 were computed independently of the commutator, and together they give 1.

The proof did not use that i is the 1s state. For an excited i, the downward transitions enter with a negative sign, and the total is still 1.

PROBLEM 6. From oscillator strength to conductivity

A density N of excitons is in the 1s state. Find the real part σ₁(ω) of their conductivity and its integral over ω. Take the field F as the macroscopic field in the crystal.

Solution. The perturbation is eFz cos ωt, and half of its amplitude drives absorption. Fermi's golden rule gives the rate per exciton

W = (2π/ħ)(eF/2)²|zₙ|² δ(ħωₙ − ħω) = (πe²F²/2ħ²)|zₙ|² δ(ω − ωₙ),

where zₙ is now a length. Each transition takes ħωₙ from the field, so the absorbed power per volume is NħωₙW. The same power is σ₁F²/2 by the definition of σ₁. Equating the two and using fₙ = 2μωₙ|zₙ|²/ħ gives

σ₁(ω) = (πNe²/2μ) Σₙ fₙ δ(ω − ωₙ),

with the continuum included in the sum. By Problem 5 the integral is

∫ σ₁ dω = πNe²/(2μ).

Neither ε nor R appears on the right. Screening affects where the absorption lies but not its total area, which the density and the reduced mass fix.

If some excitons start in excited internal states, stimulated emission subtracts from the absorption exactly as the negative oscillator strengths do. The integral is then unchanged. Moving excitons between internal levels at fixed N moves area along the frequency axis and leaves the total as it was.

PROBLEM 7. Ionised pairs have the same area

Let all N pairs be ionised into free electrons and holes with velocity relaxation times τ_e and τ_h that do not depend on frequency. Compare the area under σ₁ with that of the excitons. Then find the area of a single exciton line of finite width.

Solution. The two kinds of carrier carry current in parallel, and each follows the Drude law:

σ₁ = Ne²τ_e/[m_e(1 + ω²τ_e²)] + Ne²τ_h/[m_h(1 + ω²τ_h²)].

The integral of τ/(1 + ω²τ²) over ω is π/2 for any τ. Hence

∫ σ₁ dω = (πNe²/2)(1/m_e + 1/m_h) = πNe²/(2μ).

This equals the exciton result. Binding N pairs takes the area out of the Drude peak at ω = 0 and puts it into the lines and the continuum. For a mixture of N_x excitons and N_i ionised pairs, the total area is πe²(N_x + N_i)/(2μ).

For a line of finite width, replace the delta function by the response of a damped oscillator:

σ₁ = (Ne²fₙ/μ) γω² / [(ωₙ² − ω²)² + γ²ω²].

Write v = ω − ωₙ²/ω. The line shape is then γ/(v² + γ²). The substitution ω → ωₙ²/ω reverses the sign of v and leaves the shape alone, so the integral over ω equals half the integral over v from −∞ to ∞, which is π/2. The line area is πNe²fₙ/(2μ) for any γ, as it was for the delta function.

At ω = ωₙ the conductivity reaches its peak σ_p = Ne²fₙ/(μγ). It drops to half of that where |v| = γ. These two frequencies differ by γ, so γ is the full width at half maximum. The area in terms of quantities read from a plot is (π/2)σ_pγ.

PROBLEM 8. Where to look in germanium

Model a germanium exciton with the compiled static dielectric constant ε = 16.2 (300 K, Ioffe Institute) and with assumed isotropic masses m_e = 0.12 m₀ and m_h = 0.25 m₀, where m₀ is the free-electron mass. Find the spectrum. A spectrometer covers photon energies from 2 to 10 meV. What share of the sum rule does it record? At 6 K, how large is the mean kinetic energy of a classical exciton gas, and how much does it shift the lines?

Solution. The reduced mass is μ = 0.0811 m₀. It gives a radius a = 10.6 nm and an exciton Rydberg R = 4.20 meV. The model spectrum is

1s → 2p: 3.15 meV, or 25.4 cm⁻¹, strength 0.416
1s → 3p: 3.74 meV, or 30.1 cm⁻¹, strength 0.0791
1s → 4p: 3.94 meV, or 31.8 cm⁻¹, strength 0.0290
continuum: from 4.20 meV, or 33.9 cm⁻¹, strength 0.435

For narrow lines, all bound transitions lie inside the window. Its upper end corresponds to x = 2.38, and the continuum is recorded up to there. The recorded share is the bound total plus the integral of g from 1 to this x, which makes 0.916. If you set the recorded area equal to πNe²/(2μ), the density comes out too small by this factor, so divide by it.

The mean kinetic energy of the centre of mass is (3/2)k_BT = 0.776 meV. This is larger than the distance between the 2p and 3p lines, which is 0.584 meV. By Problem 1 it shifts neither line, because K and M are the same before and after the transition.

PROBLEM 9. Counting bound and free pairs

Suppose your fit to σ₁ for this germanium model returns two features. These are made-up readings. The 2p line has a peak of 20 S/m and a full width ħγ = 0.5 meV. A Drude peak has the value σ₀ = 5 S/m at ω = 0 and a relaxation rate ħ/τ = 0.4 meV, common to electrons and holes. All excitons are in the 1s state. Find the density of excitons, the density of ionised pairs and the total area under σ₁. Then predict the Drude peak after every exciton has been ionised, with τ unchanged.

Solution. The peak formula of Problem 7 with n = 2 gives the exciton density:

N_x = μγσ_p/(e²f₂) = 1.05 × 10¹⁴ cm⁻³.

The factor f₂ is essential here. The 2p line carries only the share 0.416 of the exciton area, and the remainder lies in the higher lines and in the continuum.

The Drude peak at ω = 0 is σ₀ = N_i e²τ/μ, so

N_i = μσ₀/(e²τ) = 8.74 × 10¹² cm⁻³.

The ionised fraction is N_i/(N_x + N_i) = 0.0768.

The total area is

πe²(N_x + N_i)/(2μ) = 6.21 × 10¹³ S m⁻¹ s⁻¹.

Ionising all excitons leaves this area unchanged and collects it in the Drude peak. Its value at ω = 0 rises to

(N_x + N_i)e²τ/μ = 65.1 S/m.

Both densities are proportional to the assumed μ, so their ratio does not depend on it. The predicted Drude peak does not depend on it either, since μ cancels when the densities are inserted:

(N_x + N_i)e²τ/μ = σ₀ + σ_pγτ/f₂.

This last relation contains nothing but fitted quantities and the number f₂ = 2¹³/3⁹. You can test it on your own spectra without knowing the masses, the dielectric constant or the pair density, provided that the bands are parabolic and isotropic, the excitons start in 1s, electrons and holes share one frequency-independent relaxation time τ, and ionisation leaves τ and the total number of pairs unchanged.

Tomas